## Fringe shift and contrast loss at finite aperture: index and thickness of a silicon membrane

A focused beam meets a film at a range of angles, and each angle has its own interference phase. The averaged fringes are therefore displaced and weakened relative to those of a collimated beam. The fringe spacing measures the product $nd$ of refractive index and thickness. We show that the displacement and the weakening both measure the quotient $d/n$, infer $n$ and $d$ separately from a set of readings, and follow the errors of those readings into the result.

### Model and conventions

The membrane stands free in vacuum, is laterally uniform and has plane parallel faces. The vacuum wavelength is $\lambda$ and the wavenumber is $\sigma=1/\lambda$. Spectra are recorded in a window around $\lambda_0$ = 1.3 µm. The photon energy there, 0.954 eV, lies below the band gap of silicon, 1.12 eV at 300 K (compiled value, Wing 2021). We model the membrane as transparent, with a real, isotropic index $n>1$ that is constant across the window. The values inferred below are those of this model.

A ray incident at the angle $\theta$ is labelled by $\xi=\sin^2\theta$, and the numerical aperture is $A=\sin\theta_{\max}$. The instrument is described by three premises.

1. The objective obeys the sine condition, so that a ray's distance from the centre of the pupil is proportional to $\sin\theta$. Equal areas of the pupil then correspond to equal intervals of $\xi$.
2. The pupil is uniformly filled with unpolarised light. The incident power is thus distributed uniformly over $0\le\xi\le A^2$ and shared equally between s and p polarisation.
3. The detector collects all the transmitted light, different directions add in power, and the spectrometer adds no broadening.

By Snell's law, one round trip through the membrane adds the phase

$$
\varphi(\xi)=\frac{4\pi d}{\lambda}\sqrt{n^2-\xi},\qquad \varphi_0\equiv\varphi(0)=\frac{4\pi nd}{\lambda}. \tag{1}
$$

Let $\rho$ be the power reflectance of one face for a given direction and polarisation. The multiply reflected beams form a geometric series, whose sum gives the Airy transmittance

$$
T=\frac{(1-\rho)^2}{1-2\rho\cos\varphi+\rho^2}
=\frac{1-\rho}{1+\rho}\left[1+2\sum_{m=1}^{\infty}\rho^m\cos m\varphi\right]. \tag{2}
$$

The reflectance is $1-T$ and carries the same fringes with the opposite sign. The term $m=1$ comes from pairs of beams that differ by one round trip. We call it the two-beam fringe and write it as $a\cos\varphi$, with

$$
a(\rho)=\frac{2\rho(1-\rho)}{1+\rho}.
$$

All the readings below refer to this term, separated from the higher harmonics by Fourier analysis of the spectrum. We therefore need not assume that $\rho$ is small.

### The average over the pupil

Let $\bar a(\xi)=\tfrac12[a(\rho_s)+a(\rho_p)]$ be the amplitude averaged over polarisation. The two-beam fringe recorded with the aperture open is $\bar a(0)\,\mathrm{Re}\,(G e^{i\varphi_0})$, where

$$
G=\frac{1}{A^2}\int_0^{A^2}\frac{\bar a(\xi)}{\bar a(0)}\,e^{i[\varphi(\xi)-\varphi_0]}\,d\xi . \tag{3}
$$

A collimated beam at normal incidence has $G=1$. Two approximations put $G$ in closed form.

The first concerns the amplitude. With $c=\sqrt{1-\xi}$ and $q=\sqrt{n^2-\xi}$, the Fresnel formulas read

$$
\rho_s=\left(\frac{q-c}{q+c}\right)^2,\qquad \rho_p=\left(\frac{n^2c-q}{n^2c+q}\right)^2 .
$$

Expansion in $\xi$ gives

$$
\rho_{s,p}=\rho_0\left(1\pm\frac{2\xi}{n}\right)+O(\xi^2),\qquad \rho_0=\left(\frac{n-1}{n+1}\right)^2,
$$

with the upper sign for s. The linear terms cancel in the average over polarisation, so $\bar a(\xi)=\bar a(0)+O(\xi^2)$. We replace $\bar a(\xi)$ by $\bar a(0)$.

The second concerns the phase. For $A^2\ll n^2$, equation (1) expands as

$$
\varphi(\xi)-\varphi_0=-2x\,\frac{\xi}{A^2}-\frac{xA^2}{2n^2}\left(\frac{\xi}{A^2}\right)^2-\dots,
\qquad x=\frac{\pi dA^2}{n\lambda}. \tag{4}
$$

We keep the linear term, which requires $xA^2/(2n^2)\ll1$. The phases are then spread uniformly over an interval of length $2x$ below $\varphi_0$, and

$$
G=\frac{1}{A^2}\int_0^{A^2}e^{-2ix\xi/A^2}\,d\xi=e^{-ix}\,\frac{\sin x}{x}. \tag{5}
$$

Since $x=\varphi_0A^2/(4n^2)$, the averaged two-beam fringe is

$$
\langle\cos\varphi\rangle=\cos\!\left[\frac{4\pi nd}{\lambda}\left(1-\frac{A^2}{4n^2}\right)\right]\frac{\sin x}{x}. \tag{6}
$$

The single number $x$ sets both the phase lag and the loss of contrast. Because $\varphi_0$ increases with $\sigma$, the lag moves the fringes towards higher wavenumber, that is, shorter wavelength.

A comparison of the two spectra yields the modulus and phase of $G$. Write $G=Ce^{-i\psi}$ with $C\ge0$. A negative value of $\sin x$ appears as a phase change of $\pi$, so that

$$
C=\frac{|\sin x|}{x},\qquad \psi=x-k\pi\quad\text{for}\quad k\pi<x<(k+1)\pi,\quad k=0,1,2,\dots \tag{7}
$$

### The problem

Two transmission spectra are taken at the same spot, one with a collimated beam at normal incidence and one with the aperture open. The readings in the table were made for this exercise and are rounded as data would be. Their errors are independent, with the standard deviations listed, and $\lambda_0$ is taken as free of error.

| Quantity | Reading | Standard uncertainty |
|---|---|---|
| Fringe spacing $\Delta$ in wavenumber, collimated beam | 120.8 cm⁻¹ | $u_\Delta$ = 0.2 cm⁻¹ |
| Phase lag in cycles at $\lambda_0$, $f=\psi/2\pi$ | 0.337 | $u_f$ = 0.005 |
| Contrast factor $C$ at $\lambda_0$ (ratio of fringe amplitudes, open to collimated) | 0.42 | $u_C$ = 0.02 |
| Numerical aperture $A$ | 0.500 | $u_A$ = 0.005 |

Find $n$ and $d$, their uncertainties and their correlation. Decide whether the readings are consistent with the model, and whether the two approximations behind equation (6) are adequate at this precision.

### Inversion

**The product.** With constant $n$, the phase $\varphi_0=4\pi nd\sigma$ advances by $2\pi$ when $\sigma$ increases by $1/(2nd)$. Hence

$$
P\equiv nd=\frac{1}{2\Delta},
$$

which gives $P$ = 41.39 µm.

**The branch.** By equation (7), the lag fixes $x$ up to a multiple of $\pi$, and the contrast must select $k$. For $x>\pi$ we have $C\le1/x<1/\pi$. The reading of $C$ exceeds $1/\pi$ by 5.1 times its standard uncertainty, so we take $k=0$. The next candidate, $x=2\pi f+\pi$, would have a contrast factor of 0.16.

**Two estimates of $x$.** On this branch the lag gives

$$
x_f=2\pi f,\qquad u_1=2\pi u_f ,
$$

where $u_1$ is the standard uncertainty of $x_f$. The values are $x_f$ = 2.117 and $u_1$ = 0.031.

The contrast gives a second estimate $x_C$, the root of $S(x_C)=C$ with $S(x)=\sin x/x$. The slope of this function is

$$
S'(x)=\frac{x\cos x-\sin x}{x^2}.
$$

Its numerator vanishes at $x=0$ and has the derivative $-x\sin x$, which is negative on $0<x<\pi$. Thus $S$ falls monotonically from 1 to 0 on that interval, and the root is unique. To first order an error $\delta C$ moves the root by $\delta C/S'(x_C)$, so its uncertainty is

$$
u_2=\frac{u_C}{|S'(x_C)|}.
$$

We find $x_C$ = 2.079, a slope of -0.436, and $u_2$ = 0.046. For small $x$ the slope tends to $-x/3$ and $u_2$ grows as $3u_C/x$. At fixed $u_C$ and $u_f$, the contrast therefore loses its value relative to the lag as the membrane becomes thinner or the aperture smaller.

**Consistency.** If the model holds, $x_f-x_C$ has zero mean and the standard deviation $\sqrt{u_1^2+u_2^2}$ = 0.056. The observed difference is 0.038, which is within one standard deviation. This comparison does not test the value of $A$, because neither estimate uses it.

**Combination.** The weighted mean $\hat x=wx_f+(1-w)x_C$ has the variance $w^2u_1^2+(1-w)^2u_2^2$. Setting the derivative with respect to $w$ to zero gives the best weight and the resulting uncertainty:

$$
w=\frac{u_2^2}{u_1^2+u_2^2},\qquad u_x=\frac{u_1u_2}{\sqrt{u_1^2+u_2^2}}. \tag{8}
$$

Here $w$ = 0.68, and $\hat x$ = 2.105 ± 0.026.

**The quotient and the parameters.** The definition of $x$ in equation (4) gives

$$
Q\equiv\frac dn=\frac{\hat x\lambda_0}{\pi A^2},
$$

or $Q$ = 3.48 µm. From $n=\sqrt{P/Q}$ and $d=\sqrt{PQ}$ we obtain

$$
n=A\sqrt{\frac{\pi}{2\hat x\lambda_0\Delta}},\qquad
d=\frac1A\sqrt{\frac{\hat x\lambda_0}{2\pi\Delta}} . \tag{9}
$$

The readings yield $n$ = 3.45 and $d$ = 12.01 µm.

### Propagation of the errors

We work to first order in the errors. Logarithmic differentiation of equation (9) gives

$$
\frac{\delta n}{n}=-\frac{\delta\Delta}{2\Delta}-\frac{\delta\hat x}{2\hat x}+\frac{\delta A}{A},\qquad
\frac{\delta d}{d}=-\frac{\delta\Delta}{2\Delta}+\frac{\delta\hat x}{2\hat x}-\frac{\delta A}{A}, \tag{10}
$$

where

$$
\delta\hat x=2\pi w\,\delta f+\frac{1-w}{S'(x_C)}\,\delta C .
$$

An error in the spacing moves $n$ and $d$ in the same direction. An error in the lag, the contrast or the aperture moves them in opposite directions and leaves their product unchanged. Each reading contributes the same relative uncertainty to $n$ as to $d$, and the independent contributions add in quadrature.

| Source | Contribution to $u_n/n$ and $u_d/d$ | Value (%) |
|---|---|---|
| Spacing | $u_\Delta/(2\Delta)$ | 0.08 |
| Lag | $wu_1/(2\hat x)$ | 0.51 |
| Contrast | $(1-w)u_2/(2\hat x)$ | 0.35 |
| Aperture | $u_A/A$ | 1.00 |
| Total | root of the sum of squares | 1.18 |

The result is

**$n$ = 3.45 ± 0.04, $d$ = (12.01 ± 0.14) µm.**

The aperture makes the largest contribution and accounts for 72 % of the variance. Even with error-free spectra, the relative uncertainty of $n$ and $d$ would remain $u_A/A$.

For the correlation it is convenient to use $P$ and $Q$, which depend on different readings and so have independent errors. Their relative uncertainties are

$$
e_P=\frac{u_\Delta}{\Delta},\qquad
e_Q=\sqrt{\left(\frac{u_x}{\hat x}\right)^2+4\left(\frac{u_A}{A}\right)^2},
$$

equal to 0.17 % and 2.35 %. Because $\ln n=\tfrac12(\ln P-\ln Q)$ and $\ln d=\tfrac12(\ln P+\ln Q)$, each logarithm has the variance $\tfrac14(e_P^2+e_Q^2)$, and their covariance is $\tfrac14(e_P^2-e_Q^2)$. The correlation coefficient is therefore

$$
r_{nd}=\frac{e_P^2-e_Q^2}{e_P^2+e_Q^2}. \tag{11}
$$

Its value is -0.990: the allowed pairs $(n,d)$ lie in a narrow strip along the hyperbola $nd=P$. Treating the errors of $n$ and $d$ as independent would assign to their product an uncertainty of 1.66 % in place of $e_P$.

### The error of the two approximations

At the inferred parameters, the first omitted term of equation (4) has the magnitude $\hat xA^2/(2n^2)$ = 0.022 rad at the rim of the pupil. The amplitude $\bar a$ at the rim is 1.4 % below its value at the centre.

To find the effect on the result, we integrate equation (3) numerically at the inferred $n$ and $d$, with the full Fresnel coefficients and the unexpanded phase (1). This gives $\psi$ = 2.103 and $C$ = 0.403, where equation (5) gives 2.105 and 0.409. Passing the integrated values through the same inversion, with the same weight $w$, returns a value of $x$ that exceeds $\hat x$ by $b$ = 0.003.

By equation (10), the approximations thus lower the inferred index and raise the inferred thickness by the fraction $b/(2\hat x)$ = 0.07 %. The bias $b$ is less than a quarter of $u_x$, so equation (6) is adequate for these readings.

### Consequences for the inferred membrane

According to equation (6), opening the aperture multiplies the wavelength of each maximum of the cosine factor by $1-A^2/(4n^2)$. The fractional shift is 0.53 %, or 6.8 nm near $\lambda_0$. The spacing in wavenumber increases to $\Delta/[1-A^2/(4n^2)]$. If this spacing were interpreted as $1/(2nd)$, the optical thickness would come out too small by the same fraction $A^2/(4n^2)$, which is 3.2 times its relative uncertainty $e_P$.

The two-beam fringe of equation (6) first vanishes at $x=\pi$, that is, at the thickness

$$
d_0=\frac{n\lambda_0}{A^2}.
$$

For the inferred index and this aperture, $d_0$ = 17.9 µm. A membrane with a thickness between $d_0$ and $2d_0$ shows the fringe again, with the sign of $\sin x/x$ reversed and a contrast factor below $1/\pi$, and its lag must be inverted on the branch $k=1$ of equation (7).